# Where density-fitted MP2-F12 costs less than conventional quintuple-zeta MP2: test program

```python
"""
Result under test: operation counts of density-fitted MP2-F12, and the molecular
size up to which it needs fewer operations than conventional 5Z DF-MP2 with its SCF.
One pair of correlated orbitals costs, in products of two tensor elements,
  M(2N^2+p) + 2N^3 + N^2 + 2Np + p + 2v^2 x + v^2,   p = n^2 + 2 c x.
c: all occupied orbitals, n: orbital basis, v = n-c, x: CABS, N = n+x,
M: fitting functions. The lean variant drops the exchange commutator and the
occupied-CABS Fock elements, and with them the CABS x CABS block.
F: Fock matrix, K: exchange matrix, f = -exp(-gamma r12)/gamma.
The accuracy probe is the 2s^2 pair of the carbon ion with charge +2; its geminal
integrals come from Legendre components of f and radial quadrature.
Atomic units inside; printed energies in eV, lengths in angstrom.
"""
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.special import zeta, erf
from scipy.constants import physical_constants
from pyscf import gto, scf, mp

EV = physical_constants["Hartree energy in eV"][0]
ANGSTROM = physical_constants["Bohr radius"][0] * 1e10


class Counted:
    """A number that counts products with other numbers of its kind."""
    products = 0
    __slots__ = ("value",)

    def __init__(self, value):
        self.value = float(value)

    def __mul__(self, other):
        if isinstance(other, Counted):
            Counted.products += 1
            return Counted(self.value * other.value)
        return Counted(self.value * other)

    def __rmul__(self, other):
        return Counted(self.value * other)

    def __add__(self, other):
        return Counted(self.value + (other.value if isinstance(other, Counted) else other))

    __radd__ = __add__

    def __sub__(self, other):
        return Counted(self.value - (other.value if isinstance(other, Counted) else other))

    def __rsub__(self, other):
        return Counted(other - self.value)

    def __truediv__(self, other):
        return Counted(self.value / other)


wrap = np.vectorize(Counted, otypes=[object])
unwrap = np.vectorize(lambda z: z.value, otypes=[float])


# ---------- working algorithm (runs on floats and on counted numbers) ----------
def projected_blocks(c, n):
    """Blocks of the pair matrix removed by the strong-orthogonality projector."""
    return [(slice(0, n), slice(0, n)), (slice(0, c), slice(n, None)),
            (slice(n, None), slice(0, c))]


def pair_matrices(Di, Dj, Jj, Yi, Yj, K, c, n, lean):
    """Fitted Coulomb (G) and geminal (R) matrices of one pair."""
    everything, obs, cabs = slice(None), slice(0, n), slice(n, None)
    regions = [(obs, everything), (cabs, obs)] if lean else [(everything, everything)]
    R, G = 0.0 * K, 0.0 * K
    for r, s in regions:
        R[r, s] = Di[:, r].T @ Yj[:, s] + Yi[:, r].T @ Dj[:, s]
    for r, s in projected_blocks(c, n):
        G[r, s] = Di[:, r].T @ Jj[:, s]
    return G, R


def pair_energy(G, R, F, K, e_sum, eps_vir, c, n, lean):
    """All parts of the pair energy that are sums over the orbital and CABS spaces."""
    U = 0.375 * R + 0.125 * R.T
    Ubar = 0.625 * R - 0.125 * R.T
    W = 2.0 * U
    for r, s in projected_blocks(c, n):
        W[r, s] = U[r, s]
    energy = 0.0
    for r, s in projected_blocks(c, n):
        FW = F[r] @ W[:, s] + W[r] @ F[:, s]
        energy = energy + (Ubar[r, s] * (e_sum * U[r, s] - 2.0 * G[r, s] - FW)).sum()
    if not lean:
        energy = energy - (Ubar * (K @ U + U @ K)).sum()
    T = G[c:n, c:n] + (F[c:n, n:] @ U[n:, c:n] + U[c:n, n:] @ F[n:, c:n])
    gap = eps_vir[:, None] + eps_vir[None, :] - e_sum
    return energy - ((2.0 * T - T.T) * (T / gap)).sum()


def mp2_pair(Di, Jj, gap):
    G = Di.T @ Jj
    return 0.0 - ((2.0 * G - G.T) * (G / gap)).sum()


def transform_and_fit(ao, occ, right, metric_inverse):
    full = right.T @ (ao @ occ)
    return metric_inverse @ full.reshape(full.shape[0], -1)


def exchange_build(ao, occ, metric_root_inverse):
    half = ao @ occ
    m, rows, k = half.shape
    fitted = (metric_root_inverse @ half.reshape(m, -1)).reshape(m, rows, k)
    flat = fitted.transpose(1, 0, 2).reshape(rows, -1)
    return flat @ flat.T


# ---------- derived cost formulas ----------
def pair_cost(c, n, x, m, lean):
    N, v, p = n + x, n - c, n * n + 2 * c * x
    cost = m * (2 * N * N + p) + 2 * N * p + p + 2 * v * v * x + v * v
    return cost - 2 * m * x * x if lean else cost + 2 * N * N * N + N * N


def mp2_pair_cost(v, m):
    return v * v * (m + 1)


def transform_cost(m, rows, left, occ, right):
    return m * rows * left * occ + m * rows * right * occ + m * m * occ * right


def exchange_cost(m, rows, left, occ):
    return m * rows * left * occ + m * m * rows * occ + m * rows * rows * occ


# ---------- energy from explicit projectors, counts from execution ----------
def energy_by_definition(G, R, F, K, e_sum, c, n):
    N = len(F)
    one = np.eye(N)
    occ = np.diag((np.arange(N) < c).astype(float))
    vir = np.diag(((np.arange(N) >= c) & (np.arange(N) < n)).astype(float))
    Q = np.kron(one - occ, one - occ) - np.kron(vir, vir)
    P = np.eye(N * N) - Q
    F12 = np.kron(F, one) + np.kron(one, F)
    K12 = np.kron(K, one) + np.kron(one, K)
    umat = 0.375 * R + 0.125 * R.T
    u, ubar, g = umat.ravel(), (2 * umat - umat.T).ravel(), G.ravel()
    value = -2 * ubar @ P @ g + e_sum * ubar @ P @ u - ubar @ K12 @ u
    value += -ubar @ F12 @ u + ubar @ Q @ F12 @ Q @ u
    ab = np.flatnonzero(np.diag(np.kron(vir, vir)) > 0.5)
    source = g[ab] + (F12 @ Q @ u)[ab]
    smat = source.reshape(n - c, n - c)
    amplitudes = -np.linalg.solve(F12[np.ix_(ab, ab)] - e_sum * np.eye(len(ab)), source)
    return value + (2 * smat - smat.T).ravel() @ amplitudes


rng = np.random.default_rng(7)
energy_deviation, robust_deviation = 0.0, 0.0
for c, n, x, m in [(2, 5, 3, 6), (1, 4, 5, 7)]:
    N, dim = n + x, 14
    a = rng.normal(size=(dim, dim))
    coulomb = a @ a.T + dim * np.eye(dim)
    geminal = rng.normal(size=(dim, dim))
    geminal = 0.5 * (geminal + geminal.T)
    rho = rng.normal(size=(2, dim, N)) / dim
    J = [coulomb[:m] @ r for r in rho]
    D = [np.linalg.solve(coulomb[:m, :m], j) for j in J]
    Y = [geminal[:m] @ r - 0.5 * geminal[:m, :m] @ d for r, d in zip(rho, D)]
    R_full = D[0].T @ Y[1] + Y[0].T @ D[1]
    delta = [r - np.vstack([d, np.zeros((dim - m, N))]) for r, d in zip(rho, D)]
    robust_deviation = max(robust_deviation, np.abs(
        rho[0].T @ geminal @ rho[1] - R_full - delta[0].T @ geminal @ delta[1]).max())
    F = rng.normal(size=(N, N))
    F = 0.5 * (F + F.T)
    eps = np.concatenate([-2.0 - rng.random(c), 0.5 + rng.random(n - c)])
    F[:n, :n] = np.diag(eps)
    K = rng.normal(size=(N, N))
    K = 0.5 * (K + K.T)
    e_sum = float(eps[0] + eps[c - 1])
    for lean in (False, True):
        Fv, Kv = F.copy(), K.copy()
        if lean:
            Fv[:c, n:] = 0.0
            Fv[n:, :c] = 0.0
            Kv[:] = 0.0
        direct = energy_by_definition(D[0].T @ J[1], R_full, Fv, Kv, e_sum, c, n)
        Kc = wrap(Kv)
        args = [wrap(t) for t in (D[0], D[1], J[1], Y[0], Y[1])]
        Counted.products = 0
        Gc, Rc = pair_matrices(*args, Kc, c, n, lean)
        blockwise = pair_energy(Gc, Rc, wrap(Fv), Kc, e_sum, eps[c:], c, n, lean)
        assert Counted.products == pair_cost(c, n, x, m, lean)
        energy_deviation = max(energy_deviation, abs(blockwise.value - direct))
    v = n - c
    gap = eps[c:, None] + eps[None, c:] - e_sum
    Counted.products = 0
    mp2_pair(wrap(D[0][:, c:n]), wrap(J[1][:, c:n]), gap)
    assert Counted.products == mp2_pair_cost(v, m)
    ao = rng.normal(size=(m, N, n))
    occ, right = rng.normal(size=(n, c)), rng.normal(size=(N, v))
    minv = np.linalg.inv(coulomb[:m, :m])
    root = np.linalg.inv(np.linalg.cholesky(coulomb[:m, :m]))
    Counted.products = 0
    fitted = transform_and_fit(wrap(ao), wrap(occ), wrap(right), wrap(minv))
    assert Counted.products == transform_cost(m, N, n, c, v)
    expected = np.einsum("AB,Bpq,qi,pa->Aai", minv, ao, occ, right)
    assert np.allclose(unwrap(fitted), expected.reshape(m, -1), atol=1e-10)
    Counted.products = 0
    exchange = exchange_build(wrap(ao), wrap(occ), wrap(root))
    assert Counted.products == exchange_cost(m, N, n, c)
    half = np.einsum("Apq,qi->Api", ao, occ)
    assert np.allclose(unwrap(exchange), np.einsum("Api,AB,Bqi->pq", half, minv, half),
                       atol=1e-10)
assert energy_deviation < 1e-10
assert robust_deviation < 1e-10


# ---------- geminal integrals with s-type occupied orbitals ----------
GAMMA, OMEGA, LMAX = 1.2, 0.9, 6
log_radius = np.linspace(np.log(1e-4), np.log(30.0), 321)
radius = np.exp(log_radius)
radial_weight = radius**3 * (log_radius[1] - log_radius[0])


def legendre_kernels(functions):
    """k_l(r1,r2) = 1/2 integral of f(r12) P_l(cos angle) over the cosine."""
    small = np.minimum(radius[:, None], radius[None, :])[..., None]
    large = np.maximum(radius[:, None], radius[None, :])[..., None]
    s, w = np.polynomial.legendre.leggauss(32)
    distance = large + small * s
    cosine = -s + small / (2 * large) * (1 - s * s)
    weighted = [0.5 * w * f(distance) * distance / large for f in functions]
    kernels = [[] for _ in functions]
    previous, current = np.zeros_like(cosine), np.ones_like(cosine)
    for l in range(LMAX + 1):
        for store, g in zip(kernels, weighted):
            store.append(np.einsum("abs,abs->ab", g, current))
        previous, current = current, ((2*l + 1) * cosine * current - l * previous) / (l + 1)
    return [np.array(k) for k in kernels]


K_EXP, K_EXP2, K_FINITE, K_ERF = legendre_kernels([
    lambda u: np.exp(-GAMMA * u), lambda u: np.exp(-2 * GAMMA * u),
    lambda u: -np.expm1(-GAMMA * u) / u, lambda u: erf(OMEGA * u) / u])


def atomic_radials(mol):
    """Radial part, l and component index of every basis function."""
    rows, ls, ms = [], [], []
    for ib in range(mol.nbas):
        l, exps = int(mol.bas_angular(ib)), mol.bas_exp(ib)
        coefs = mol.bas_ctr_coeff(ib) * gto.gto_norm(l, exps)[:, None]
        shapes = coefs.T @ (radius**l * np.exp(-exps[:, None] * radius**2))
        for shape in shapes:
            for m in range(2 * l + 1):
                rows.append(shape)
                ls.append(l)
                ms.append(m)
    return np.array(rows), np.array(ls), np.array(ms)


def kernel_matrix(radials, s_orbital, kernels, stride=1):
    """(s p | f | s q) for one s-type orbital s given on the radial grid."""
    rows, ls, ms = radials
    assert ls.max() <= LMAX
    rho = (rows * s_orbital * radial_weight)[:, ::stride] * stride
    out = np.zeros((len(rows), len(rows)))
    for l in range(ls.max() + 1):
        idx = np.flatnonzero(ls == l)
        block = rho[idx] @ kernels[l][::stride, ::stride] @ rho[idx].T
        out[np.ix_(idx, idx)] = block * (ms[idx][:, None] == ms[idx][None, :])
    return out


# ---------- accuracy probe: 2s^2 pair of the carbon ion with charge +2 ----------
def carbon_basis(name):
    return sorted(gto.basis.load(name, "C"), key=lambda shell: shell[0])


def carbon_ion(basis):
    return gto.M(atom="C 0 0 0", basis={"C": basis}, charge=2, spin=0, verbose=0)


def ion_pair(orbital_basis, cabs_basis=None, lean=False):
    """Conventional (no CABS) or F12 energy; occupied orbitals contain s functions only."""
    obs = carbon_ion(orbital_basis)
    mol = obs if cabs_basis is None else gto.conc_mol(obs, carbon_ion(cabs_basis))
    n, N = int(obs.nao_nr()), int(mol.nao_nr())
    s_list = [i for i in range(obs.nbas) if obs.bas_angular(i) == 0]
    assert s_list == list(range(len(s_list)))
    ns = int(sum(obs.bas_nctr(i) for i in s_list))
    s, full = (0, len(s_list)), (0, mol.nbas)
    S = mol.intor("int1e_ovlp")
    # the CABS copy of the atom sits on the same nucleus, which must count once
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc") / mol.natm
    gx = mol.intor("int2e", shls_slice=s + full + s + full).reshape(ns, N, ns, N)
    gj = mol.intor("int2e", shls_slice=full + full + s + s).reshape(N, N, ns, ns)
    density, change = np.zeros((ns, ns)), 1.0
    for _ in range(200):
        fock = (h[:ns, :ns] + 2 * np.einsum("pqkl,kl->pq", gj[:ns, :ns], density)
                - np.einsum("kplq,kl->pq", gx[:, :ns, :, :ns], density))
        orbitals = eigh(fock, S[:ns, :ns])[1][:, :2]
        new = orbitals @ orbitals.T
        change = np.abs(new - density).max()
        density = new
        if change < 1e-10:
            break
    assert change < 1e-7
    K = np.einsum("kplq,kl->pq", gx, density)
    F = h + 2 * np.einsum("pqkl,kl->pq", gj, density) - K
    eps, orb = eigh(F[:n, :n], S[:n, :n])
    val = orb[:ns, 1]
    assert abs(val @ S[:ns, :ns] @ val - 1) < 1e-7
    coeff = np.vstack([orb, np.zeros((N - n, n))])
    if cabs_basis is not None:
        overlap_fit = np.linalg.solve(S[:n, :n], S[:n, n:])
        w, vec = eigh(S[n:, n:] - S[n:, :n] @ overlap_fit)
        extra = vec[:, w > 1e-6] / np.sqrt(w[w > 1e-6])
        coeff = np.hstack([coeff, np.vstack([-overlap_fit @ extra, extra])])
    G = coeff.T @ np.einsum("i,ipkq,k->pq", val, gx, val, optimize=True) @ coeff
    e_sum = float(2 * eps[1])
    out = SimpleNamespace(n=n, x=coeff.shape[1] - n, occupied=orb[:ns, :2])
    if cabs_basis is None:
        gap = eps[2:, None] + eps[None, 2:] - e_sum
        out.energy = -(G[2:, 2:] ** 2 / gap).sum()
        return out
    F, K = coeff.T @ F @ coeff, coeff.T @ K @ coeff
    if lean:
        F[:2, n:] = 0.0
        F[n:, :2] = 0.0
        K = 0.0 * K
    radials = atomic_radials(mol)
    orbital_2s = val @ radials[0][:ns]

    def geminal_matrix(kernels):
        return coeff.T @ kernel_matrix(radials, orbital_2s, kernels) @ coeff

    R = -geminal_matrix(K_EXP) / GAMMA
    f2 = geminal_matrix(K_EXP2)[:, 1] / GAMMA**2
    # exp(-gamma r)/r = 1/r - (1-exp(-gamma r))/r keeps the singular part analytic
    f_over_r = -(G[1, 1] - geminal_matrix(K_FINITE)[1, 1]) / GAMMA
    b_exact = 0.25 * (GAMMA**2 * f2[1] + 2 * f2 @ (F + K)[:, 1])
    out.energy = (pair_energy(G, R, F, K, e_sum, eps[2:n], 2, n, lean)
                  + f_over_r + b_exact - 0.25 * e_sum * f2[1])
    return out


tz, qz, v5z = (carbon_basis(b) for b in ("cc-pvtz", "cc-pvqz", "cc-pv5z"))
tz_ri, qz_ri = carbon_basis("cc-pvtz-jkfit"), carbon_basis("cc-pvqz-jkfit")

# radial quadrature against library integrals of erf(omega r)/r, and grid halving
probe = carbon_ion(qz)
probe_radials = atomic_radials(probe)
first_s = probe_radials[0][0]
with probe.with_range_coulomb(OMEGA):
    library = probe.intor("int2e", shls_slice=(0, 1, 0, probe.nbas) * 2)
width, nprobe = int(probe.bas_nctr(0)), int(probe.nao_nr())
library = library.reshape(width, nprobe, width, nprobe)[0, :, 0, :]
quadrature_deviation = np.abs(
    kernel_matrix(probe_radials, first_s, K_ERF) - library).max()
grid_deviation = np.abs(kernel_matrix(probe_radials, first_s, K_EXP)
                        - kernel_matrix(probe_radials, first_s, K_EXP, 2)).max()
assert quadrature_deviation < 1e-6
assert grid_deviation < 1e-5

conv = {"TZ": ion_pair(tz), "QZ": ion_pair(qz), "5Z": ion_pair(v5z)}
mf = scf.RHF(carbon_ion(tz))
mf.conv_tol = 1e-11
mf.kernel()
assert abs(mp.MP2(mf, frozen=1).kernel()[0] - conv["TZ"].energy) < 1e-6

# basis-set limit from separate partial waves with an (l+1/2)^-4 tail
s_exponents = 0.04 * 2.3 ** np.arange(18)
s_part = ion_pair([[0, [float(e), 1.0]] for e in s_exponents])
occupied_shell = [0] + [[float(e), float(a), float(b)]
                        for e, (a, b) in zip(s_exponents, s_part.occupied)]
waves = [s_part.energy]
for l in range(1, 7):
    shells = [[l, [float(0.06 * (l + 1) * 1.9**k), 1.0]] for k in range(11)]
    waves.append(ion_pair([occupied_shell] + shells).energy)
tail = waves[-1] * 6.5**4 * zeta(4, 7.5)
limit = sum(waves) + tail

f12 = {"TZ": ion_pair(tz, tz_ri), "QZ": ion_pair(qz, qz_ri)}
f12_lean = ion_pair(tz, tz_ri, lean=True)
f12_large = ion_pair(tz, qz_ri)
err = {k: r.energy - limit for k, r in conv.items()}
err12 = {k: r.energy - limit for k, r in f12.items()}
assert err["TZ"] > err["QZ"] > err["5Z"] > 0
assert abs(err12["TZ"]) < 0.5 * err["TZ"]
assert abs(err12["QZ"]) < 0.5 * err["QZ"]
cabs_shift = f12_large.energy - f12["TZ"].energy
assert abs(cabs_shift) < 0.1 * abs(f12["TZ"].energy - conv["TZ"].energy)


# ---------- cost of model carbon molecules ----------
def size(name):
    return int(carbon_ion(carbon_basis(name)).nao_nr())


m_qz, m_5z = size("cc-pvqz-ri"), size("cc-pv5z-ri")
atoms = np.poly1d([1, 0])


def conventional_total(cycles):
    o, c, n, m = 2 * atoms, 3 * atoms, conv["5Z"].n * atoms, m_5z * atoms
    pairs = 0.5 * o * (o + 1)
    return (cycles * exchange_cost(m, n, n, c) + transform_cost(m, n, n, o, n - c)
            + pairs * mp2_pair_cost(n - c, m))


def f12_total(run, m_atom, cycles, lean):
    o, c, n, x, m = 2 * atoms, 3 * atoms, run.n * atoms, int(run.x) * atoms, m_atom * atoms
    N, pairs = n + x, 0.5 * o * (o + 1)
    quartic = cycles * exchange_cost(m, n, n, c) + exchange_cost(m, N, n, c)
    quartic += 2 * transform_cost(m, N, n, o, N)      # Coulomb and geminal
    quartic += transform_cost(m, N, n, o, 2 * o)      # squared geminal
    quartic += transform_cost(m, n, n, o, o)          # geminal over distance
    return quartic + pairs * pair_cost(c, n, x, m, lean)


def crossing(difference):
    """Largest size at which F12 is still cheaper; infinite if it never loses."""
    if difference.coeffs[0] <= 0:
        return np.inf
    roots = difference.roots
    real = [r.real for r in roots if abs(r.imag) < 1e-7 and r.real > 1e-6]
    return max(real) if real else 0.0


cycles = 12
reference = conventional_total(cycles)
setups = {"TZ full": (f12["TZ"], m_qz, False), "TZ lean": (f12["TZ"], m_qz, True),
          "QZ full": (f12["QZ"], m_5z, False), "QZ lean": (f12["QZ"], m_5z, True)}
totals = {k: f12_total(r, m, cycles, lean) for k, (r, m, lean) in setups.items()}
cross = {k: crossing(t - reference) for k, t in totals.items()}
difference = totals["TZ full"] - reference
balance = -difference.coeffs[1] / difference.coeffs[0]
if np.isfinite(cross["TZ full"]) and cross["TZ full"] > 5:
    assert abs(balance / cross["TZ full"] - 1) < 0.1

# ---------- output ----------
print(f"largest block-energy deviation: {energy_deviation:.1e} (model units)")
print(f"largest robust-fit identity deviation: {robust_deviation:.1e} (model units)")
print(f"radial quadrature against library: {quadrature_deviation * EV:.1e} eV")
print(f"geminal exponent: {GAMMA / ANGSTROM:.4f} 1/angstrom")
print(f"2s2 pair limit: {limit * EV:.5f} eV = {limit:.6f} hartree")
print(f"extrapolated tail beyond l=6: {tail * EV:.5f} eV")
for k in conv:
    print(f"conventional {k}: {conv[k].energy * EV:.5f} eV, error {err[k] * EV:.5f} eV")
for k in f12:
    print(f"F12 {k}: {f12[k].energy * EV:.5f} eV, error {err12[k] * EV:.5f} eV")
    print(f"  |F12 {k} error| / 5Z error: {abs(err12[k]) / err['5Z']:.3f}")
print(f"F12 TZ lean: {f12_lean.energy * EV:.5f} eV,"
      f" error {(f12_lean.energy - limit) * EV:.5f} eV")
print(f"F12 TZ shift with larger CABS: {cabs_shift * EV:.5f} eV")
print(f"functions per C atom, 5Z: n={conv['5Z'].n}, M={m_5z}")
for k, m in (("TZ", m_qz), ("QZ", m_5z)):
    print(f"functions per C atom, F12 {k}: n={f12[k].n}, x={f12[k].x}, M={m}")
print(f"SCF cycles in model: {cycles}")
A = 10
n5, m5 = conv["5Z"].n * A, m_5z * A
nt, xt, mt = f12["TZ"].n * A, int(f12["TZ"].x) * A, m_qz * A
Nt, ct, ot = nt + xt, 3 * A, 2 * A
pair_full, pair_lean = (pair_cost(ct, nt, xt, mt, lean) for lean in (False, True))
print(f"10 atoms, one 5Z pair: {mp2_pair_cost(n5 - ct, m5):.4e} products")
print(f"10 atoms, one F12 TZ pair, full: {pair_full:.4e} products")
print(f"10 atoms, one F12 TZ pair, lean: {pair_lean:.4e} products")
print(f"  share of geminal assembly (full): {2 * mt * Nt**2 / pair_full:.3f}")
print(f"  share of CABS x CABS assembly (full): {2 * mt * xt**2 / pair_full:.3f}")
print(f"  share of exchange product (full): {2 * Nt**3 / pair_full:.3f}")
print(f"10 atoms, total 5Z: {reference(A):.4e} products")
scf5 = cycles * exchange_cost(m5, n5, n5, ct)
print(f"  SCF exchange share of 5Z total: {scf5 / reference(A):.3f}")
for k in totals:
    print(f"10 atoms, total F12 {k}: {totals[k](A):.4e} products")
print(f"10 atoms, fitted storage 5Z: {8e-6 * ot * (n5 - ct) * m5:.1f} MB")
print(f"10 atoms, fitted storage F12 TZ: {8e-6 * 3 * ot * Nt * mt:.1f} MB")
print(f"10 atoms, pair scratch F12 TZ (one matrix): {8e-6 * Nt**2:.2f} MB")
raw5 = n5 * (n5 + 1) // 2 * m5
raw12 = (Nt * (Nt + 1) // 2 + 2 * Nt * nt + nt * nt) * mt
print(f"10 atoms, raw 3-index integrals 5Z: {raw5:.4e}")
print(f"10 atoms, raw 3-index integrals F12 TZ: {raw12:.4e}")
for k in totals:
    ratio = totals[k].coeffs[0] / reference.coeffs[0]
    print(f"F12 {k}: cheaper up to {cross[k]:.1f} atoms, large-size cost ratio {ratio:.3f}")
print(f"quartic/quintic balance, TZ full: {balance:.1f} atoms")
for other in (8, 20):
    for k in ("TZ full", "TZ lean"):
        r, m, lean = setups[k]
        value = crossing(f12_total(r, m, other, lean) - conventional_total(other))
        print(f"{other} SCF cycles, F12 {k}: cheaper up to {value:.1f} atoms")
print("all tests passed")
```

Output:

```
largest block-energy deviation: 1.1e-16 (model units)
largest robust-fit identity deviation: 7.6e-17 (model units)
radial quadrature against library: 1.3e-08 eV
geminal exponent: 2.2677 1/angstrom
2s2 pair limit: -1.28589 eV = -0.047256 hartree
extrapolated tail beyond l=6: -0.00609 eV
conventional TZ: -1.17012 eV, error 0.11577 eV
conventional QZ: -1.24188 eV, error 0.04401 eV
conventional 5Z: -1.26316 eV, error 0.02273 eV
F12 TZ: -1.27036 eV, error 0.01553 eV
  |F12 TZ error| / 5Z error: 0.683
F12 QZ: -1.27284 eV, error 0.01305 eV
  |F12 QZ error| / 5Z error: 0.574
F12 TZ lean: -1.34682 eV, error -0.06093 eV
F12 TZ shift with larger CABS: -0.00002 eV
functions per C atom, 5Z: n=91, M=193
functions per C atom, F12 TZ: n=30, x=79, M=132
functions per C atom, F12 QZ: n=55, x=106, M=193
SCF cycles in model: 12
10 atoms, one 5Z pair: 1.4954e+09 products
10 atoms, one F12 TZ pair, full: 6.3241e+09 products
10 atoms, one F12 TZ pair, lean: 2.0853e+09 products
  share of geminal assembly (full): 0.496
  share of CABS x CABS assembly (full): 0.261
  share of exchange product (full): 0.410
10 atoms, total 5Z: 2.8135e+12 products
  SCF exchange share of 5Z total: 0.843
10 atoms, total F12 TZ full: 1.8891e+12 products
10 atoms, total F12 TZ lean: 9.9897e+11 products
10 atoms, total F12 QZ full: 6.4717e+12 products
10 atoms, total F12 QZ lean: 3.8076e+12 products
10 atoms, fitted storage 5Z: 271.7 MB
10 atoms, fitted storage F12 TZ: 690.6 MB
10 atoms, pair scratch F12 TZ (one matrix): 9.50 MB
10 atoms, raw 3-index integrals 5Z: 7.9999e+08
10 atoms, raw 3-index integrals F12 TZ: 1.7669e+09
F12 TZ full: cheaper up to 19.6 atoms, large-size cost ratio 4.230
F12 TZ lean: cheaper up to 163.7 atoms, large-size cost ratio 1.395
F12 QZ full: cheaper up to 0.5 atoms, large-size cost ratio 13.924
F12 QZ lean: cheaper up to 2.5 atoms, large-size cost ratio 5.438
quartic/quintic balance, TZ full: 19.6 atoms
8 SCF cycles, F12 TZ full: cheaper up to 12.3 atoms
8 SCF cycles, F12 TZ lean: cheaper up to 104.5 atoms
20 SCF cycles, F12 TZ full: cheaper up to 34.1 atoms
20 SCF cycles, F12 TZ lean: cheaper up to 282.1 atoms
all tests passed
```
